# Photon recycling and the external efficiency of a light-emitting layer: a numerical check

```python
"""
Photon recycling in a light-emitting semiconductor layer.

Result under test: a pair recombines radiatively with probability eta; the
photon escapes with probability P, is lost parasitically with probability Q,
and otherwise creates one new pair. The external efficiency is
    eta_ext = eta*P / (1 - eta*(1 - P - Q)),
which is about 0.66 for eta = 0.99, P = 0.02, Q = 0.

Other symbols: r = eta*(1-P-Q) is the chance that a pair is followed by a new
pair; mu is the cosine between a ray and the layer normal; optical thickness
is absorption coefficient times layer thickness.
Material inputs are rough typical values for p-type GaAs at 300 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def external_efficiency(eta, P, Q=0.0):
    return eta * P / (1.0 - eta * (1.0 - P - Q))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------------------------------------------------------------- inputs
eta, P = 0.99, 0.02
index = 3.5
thickness_um = 1.0
holes = 1e17             # cm^-3
B_rad = 2e-10            # cm^3/s
C_auger = 5e-30          # cm^6/s
mirror_R = 0.98
alpha_free = 1.0         # cm^-1, free-carrier absorption
mobility = 4000.0        # cm^2/(V s), minority electrons
temperature = 300.0      # K
strip_width_um = 1e4

# ------------------------------------------------- series, summed explicitly
r = eta * (1 - P)
eta_ext = external_efficiency(eta, P)
pairs_alive, escaped, partial = 1.0, 0.0, []
for generation in range(3000):
    photons = pairs_alive * eta
    escaped += photons * P
    pairs_alive = photons - photons * P
    partial.append(escaped)
partial = np.array(partial)
assert abs(partial[-1] - eta_ext) < 1e-12
for K in (1, 10, 100):
    assert abs(partial[K - 1] - eta * P * (1 - r**K) / (1 - r)) < 1e-12
emissions_90 = int(np.argmax(partial >= 0.9 * partial[-1])) + 1
assert emissions_90 == int(np.ceil(np.log(0.1) / np.log(r)))
heat_share = (1 - eta) / (1 - r)
mean_emissions = eta / (1 - r)

step = 1e-5
slope = P / (1 - r)**2
slope_numeric = (external_efficiency(eta + step, P)
                 - external_efficiency(eta - step, P)) / (2 * step)
assert abs(slope_numeric / slope - 1) < 1e-5

# --------------------------------------- slab optics: average over rays
mu_c = np.sqrt(1 - 1 / index**2)
cone_fraction = (1 - mu_c) / 2


def slab_probabilities(depth, R):
    """Escape and mirror-loss probabilities for uniform isotropic emission."""
    def reach(mu):       # reaches the face it heads for, averaged over depth
        return -np.expm1(-depth / mu) * mu / depth

    def cross(mu):       # survives one full crossing
        return np.exp(-depth / mu)

    escape = 0.5 * quad(lambda m: reach(m) * (1 + R * cross(m)), mu_c, 1)[0]
    loss_cone = 0.5 * (1 - R) * quad(reach, mu_c, 1)[0]
    loss_trapped = 0.5 * (1 - R) * quad(
        lambda m: reach(m) * (1 + cross(m)) / (1 - R * cross(m)**2),
        1e-9, mu_c)[0]
    return escape, loss_cone + loss_trapped


def trace_photons(count, depth, R):
    """Follow rays one by one; return numbers escaped, lost, reabsorbed."""
    z = rng.random(count) * depth            # optical depth below front face
    mu = 2 * rng.random(count) - 1           # positive: towards the front
    path = rng.exponential(size=count)       # optical path to absorption
    out = lost = absorbed = 0
    while z.size:
        up = mu > 0
        distance = np.where(up, z, depth - z) / np.abs(mu)
        hit = path >= distance
        absorbed += int(np.sum(~hit))
        leaves = hit & up & (mu > mu_c)
        dies = hit & ~up & (rng.random(z.size) > R)
        out += int(leaves.sum())
        lost += int(dies.sum())
        keep = hit & ~leaves & ~dies
        path = (path - distance)[keep]
        z = np.where(up, 0.0, depth)[keep]
        mu = -mu[keep]
    return out, lost, absorbed


def recycling_history(pairs, depth, R):
    """Random histories of many pairs, each followed to its end."""
    alive, outside, emitted = pairs, 0, 0
    while alive:
        photons_now = int(rng.binomial(alive, eta))
        emitted += photons_now
        out, lost, alive = trace_photons(photons_now, depth, R)
        outside += out
    return outside / pairs, emitted / pairs


optical_depth = brentq(lambda a: slab_probabilities(a, 1.0)[0] - P, 0.1, 5)
alpha = optical_depth / (thickness_um * 1e-4)       # cm^-1
P_mirror, Q_mirror = slab_probabilities(optical_depth, mirror_R)
ext_mirror = external_efficiency(eta, P_mirror, Q_mirror)

n_rays = 1_000_000
out, lost, absorbed = trace_photons(n_rays, optical_depth, mirror_R)
assert out + lost + absorbed == n_rays
for counted, expected in ((out, P_mirror), (lost, Q_mirror)):
    sigma = np.sqrt(expected * (1 - expected) / n_rays)
    assert abs(counted / n_rays - expected) < 5 * sigma

n_pairs = 40_000
sim_ideal, sim_emissions = recycling_history(n_pairs, optical_depth, 1.0)
sim_mirror, _ = recycling_history(n_pairs, optical_depth, mirror_R)
for simulated, expected in ((sim_ideal, eta_ext), (sim_mirror, ext_mirror)):
    sigma = np.sqrt(expected * (1 - expected) / n_pairs)
    assert abs(simulated - expected) < 5 * sigma
assert abs(sim_emissions - mean_emissions) < 5 * mean_emissions / n_pairs**0.5

# ------------------------------------------------ rate equation in time
k_rad = B_rad * holes                    # 1/s
k_non = k_rad * (1 - eta) / eta          # 1/s
tau = 1 / (k_rad + k_non)
tau_recycled = tau / (1 - r)


def rates(t, y):                         # t in ns; y = pairs, light, heat, area
    kr, kn, n = k_rad * 1e-9, k_non * 1e-9, y[0]
    return [-(kr + kn) * n + (1 - P) * kr * n, P * kr * n, kn * n, n]


solution = solve_ivp(rates, (0, 30 * tau_recycled * 1e9), [1.0, 0, 0, 0],
                     method="LSODA", rtol=1e-9, atol=1e-11)
_, light, heat, area_ns = solution.y[:, -1]
assert abs(light - eta_ext) < 1e-6
assert abs(heat - heat_share) < 1e-6
assert abs(area_ns * 1e-9 / tau_recycled - 1) < 1e-6

# ------------------------------------------------ sizes of neglected effects
k_auger = C_auger * holes**2
eta_auger = k_rad / (k_rad + k_non + k_auger)
ext_auger = external_efficiency(eta_auger, P)

Q_free = (1 - P) * alpha_free / (alpha + alpha_free)
ext_free = external_efficiency(eta, P, Q_free)

diffusion = mobility * const.k * temperature / const.e      # cm^2/s
length_um = np.sqrt(diffusion * tau) * 1e4
length_recycled_um = np.sqrt(diffusion * tau_recycled) * 1e4
x = strip_width_um / (2 * length_recycled_um)
edge_loss = np.tanh(x) / x
ext_edge = eta_ext * (1 - edge_loss)

# diffusion with uniform generation and empty edges, on a grid
cells = 8000
h = strip_width_um / cells
c = (length_recycled_um / h)**2
bands = np.zeros((3, cells - 1))
bands[0, 1:] = -c
bands[1, :] = 1 + 2 * c
bands[2, :-1] = -c
profile = solve_banded((1, 1), bands, np.ones(cells - 1))
assert abs((1 - profile.sum() / cells) - edge_loss) < 1e-4

flight_fs = index / (alpha * 100 * const.c) * 1e15
assert length_um > 5 * thickness_um
assert flight_fs * 1e-15 < 1e-4 * tau

# ---------------------------------------------------------------- output
show("internal radiative efficiency", eta)
show("escape probability per photon", P)
show("escape per pair and generation", eta * P)
show("repeat probability r", r)
show("1 - r", 1 - r)
for K in (1, 10, 33, 100):
    show(f"partial sum after {K} emissions", partial[K - 1])
show("emissions needed for 90% of the sum", emissions_90)
show("external efficiency", eta_ext)
show("heat share", heat_share)
show("mean emissions per injected pair", mean_emissions)
show("slope d(eta_ext)/d(eta)", slope)
for trial in (0.98, 0.999):
    show(f"external efficiency at eta={trial}", external_efficiency(trial, P))
show("simulated external efficiency", sim_ideal, digits=3)
show("simulated emissions per pair", sim_emissions, digits=3)
show("refractive index", index)
show("escape-cone fraction, one face", cone_fraction)
show("layer thickness", thickness_um, "um")
show("optical thickness for P", optical_depth)
show("absorption coefficient", alpha, "cm^-1")
show("hole density", holes, "cm^-3")
show("radiative coefficient", B_rad, "cm^3/s")
show("radiative rate", k_rad, "s^-1")
show("nonradiative rate", k_non, "s^-1")
show("nonradiative lifetime", 1e6 / k_non, "us")
show("lifetime without recycling", tau * 1e9, "ns")
show("lifetime with recycling", tau_recycled * 1e9, "ns")
show("photon flight time", flight_fs, "fs", 3)
show("mirror reflectivity", mirror_R)
show("escape probability, real mirror", P_mirror)
show("mirror loss per photon", Q_mirror)
show("external efficiency, real mirror", ext_mirror)
show("simulated, real mirror", sim_mirror, digits=3)
show("Auger coefficient", C_auger, "cm^6/s")
show("Auger rate", k_auger, "s^-1")
show("internal efficiency with Auger", eta_auger)
show("external efficiency with Auger", ext_auger)
show("free-carrier absorption", alpha_free, "cm^-1")
show("free-carrier loss per photon", Q_free, digits=3)
show("external efficiency, free carriers", ext_free)
show("temperature", temperature, "K")
show("electron mobility", mobility, "cm2/Vs")
show("diffusion constant", diffusion, "cm^2/s")
show("diffusion length, no recycling", length_um, "um", 3)
show("diffusion length, recycling", length_recycled_um, "um", 3)
show("strip width", strip_width_um / 1000, "mm")
show("share lost at edges, worst case", edge_loss, digits=3)
show("external efficiency with edges", ext_edge)
print("all tests passed")
```

Output:

```
internal radiative efficiency: 0.99
escape probability per photon: 0.02
escape per pair and generation: 0.0198
repeat probability r: 0.9702
1 - r: 0.0298
partial sum after 1 emissions: 0.0198
partial sum after 10 emissions: 0.1735
partial sum after 33 emissions: 0.4196
partial sum after 100 emissions: 0.6322
emissions needed for 90% of the sum: 77
external efficiency: 0.6644
heat share: 0.3356
mean emissions per injected pair: 33.22
slope d(eta_ext)/d(eta): 22.52
external efficiency at eta=0.98: 0.4949
external efficiency at eta=0.999: 0.9523
simulated external efficiency: 0.661
simulated emissions per pair: 33.6
refractive index: 3.5
escape-cone fraction, one face: 0.02084
layer thickness: 1 um
optical thickness for P: 0.835
absorption coefficient: 8350 cm^-1
hole density: 1e+17 cm^-3
radiative coefficient: 2e-10 cm^3/s
radiative rate: 2e+07 s^-1
nonradiative rate: 2.02e+05 s^-1
nonradiative lifetime: 4.95 us
lifetime without recycling: 49.5 ns
lifetime with recycling: 1661 ns
photon flight time: 14 fs
mirror reflectivity: 0.98
escape probability, real mirror: 0.01988
mirror loss per photon: 0.005769
external efficiency, real mirror: 0.5561
simulated, real mirror: 0.557
Auger coefficient: 5e-30 cm^6/s
Auger rate: 5e+04 s^-1
internal efficiency with Auger: 0.9876
external efficiency with Auger: 0.6135
free-carrier absorption: 1 cm^-1
free-carrier loss per photon: 0.000117
external efficiency, free carriers: 0.6618
temperature: 300 K
electron mobility: 4000 cm2/Vs
diffusion constant: 103.4 cm^2/s
diffusion length, no recycling: 22.6 um
diffusion length, recycling: 131 um
strip width: 10 mm
share lost at edges, worst case: 0.0262
external efficiency with edges: 0.647
all tests passed
```
